# Inverse-cosine fluence scoring at a plane: finite mean, infinite variance: a program that tests the result

```python
"""
Result under test: a plane crossed by ions of isotropic angular fluence is
scored with X = 1/u per crossing, u = |cos(angle to the plane's normal)|.
Then E[X] = 2 (unbiased fluence), but E[X^2; u > eps] = 2 ln(1/eps),
so the variance diverges logarithmically because of grazing ions.

Symbols: fluence = track length per volume; zone = depth in which ions start
uniformly (periodic in depth); flight = straight path between collisions that
randomise the direction; band = grazing range u < eps, scored 2/eps instead;
layer = thin slab in which track length / thickness is scored.
Depth is measured from the scoring plane. Lengths are in nm.
"""
import numpy as np
from scipy.integrate import quad

rng = np.random.default_rng(20240611)

# Model inputs chosen to test the scoring, not to picture a real implant:
# boron in silicon with 30 nm left to travel keeps its direction for over 10 nm
dose = 1.0e15          # ions per cm2
zone = 20.0            # nm
path = 30.0            # nm of track per ion within the zone
flight = 2.0           # nm
layer = 0.2            # nm
eps = 0.05             # edge of the grazing band
aniso = 0.3            # P2 coefficient of a residual anisotropy
profile_sigma = 20.0   # nm, width of a Gaussian depth profile
n_ions = 600_000


def layer_score(start, mu, length):
    """Track length inside the layer centred on the plane, over thickness."""
    end = start + length * mu
    top = np.minimum(np.maximum(start, end), layer / 2)
    bottom = np.maximum(np.minimum(start, end), -layer / 2)
    return np.clip(top - bottom, 0.0, None) / (np.abs(mu) * layer)


def banded_score(u):
    return np.where(u < eps, 2 / eps, 1 / u)


def walk(number, length):
    """Isotropic random walk; returns crossing cosines and scores."""
    steps = round(path / length)
    z = (rng.random(number) - 0.5) * zone
    per_ion = np.zeros(number)
    cosines = []
    layer_sum = layer_square = 0.0
    for _ in range(steps):
        mu = rng.uniform(-1, 1, number)
        end = z + length * mu
        hit = z * end < 0
        u = np.abs(mu[hit])
        cosines.append(u)
        per_ion[hit] += banded_score(u)
        score = layer_score(z, mu, length)
        layer_sum += score.sum()
        layer_square += np.dot(score, score)
        z = (end + zone / 2) % zone - zone / 2
    flights = number * steps
    return (np.concatenate(cosines), per_ion, layer_sum / number,
            layer_square / flights)


# --- Crossing law and unbiasedness, from the track-length definition -------
u, per_ion, layer_mean, layer_second = walk(n_ions, flight)
true_ratio = path / zone                  # fluence / dose by definition
n_cross = len(u)
x = 1 / u
raw_ratio = x.sum() / n_ions
band_ratio = per_ion.mean()
ordered = np.sort(u)
ks = np.max(np.abs(np.arange(1, n_cross + 1) / n_cross - ordered**2))
assert ks < 0.006
assert abs(n_cross / n_ions / (true_ratio / 2) - 1) < 0.01
assert abs(x.mean() / 2 - 1) < 0.03       # heavy tail: wide sampling error
assert abs(raw_ratio / true_ratio - 1) < 0.03
assert abs(band_ratio / true_ratio - 1) < 0.02
assert abs(layer_mean / true_ratio - 1) < 0.02

# --- Equal contribution of each decade of u to the second moment -----------
decades = []
for k in range(3):
    chosen = (u > 10.0**(-k - 1)) & (u <= 10.0**(-k))
    decades.append(np.sum(x[chosen]**2) / n_cross)
decade_law = 2 * np.log(10)
assert abs(decades[0] / decade_law - 1) < 0.04
assert abs(decades[1] / decade_law - 1) < 0.15   # fewer, larger scores
tail_fraction = np.mean(x > 10)
assert abs(tail_fraction / 0.01 - 1) < 0.10

# --- Grazing ions are the cause: change the fluence at u = 0 ---------------
def fluence_p2(v):
    return 1 + aniso * (3 * v * v - 1) / 2


mean_cos = quad(lambda v: v * fluence_p2(v), 0, 1)[0]
small_decade = quad(lambda v: fluence_p2(v) / v, 1e-5, 1e-4)[0] / mean_cos
small_law = (1 - aniso / 2) * np.log(10) / (0.5 + aniso / 8)
assert abs(small_decade / small_law - 1) < 1e-5
# Fluence density 2v vanishes at grazing: sample its crossing density 3 v^2
v = rng.random(1_000_000) ** (1 / 3)
no_grazing_second = np.mean(v**-2)
no_grazing_quad = (quad(lambda w: 2 * w / w, 0, 1)[0]
                   / quad(lambda w: 2 * w * w, 0, 1)[0])
assert abs(no_grazing_quad - 3) < 1e-9
assert abs(no_grazing_second / 3 - 1) < 0.03

# --- Batches: sample second moment and error of the mean -------------------
def batches(size, count=2000, block=100):
    second, mean, banded = [], [], []
    for _ in range(count // block):
        w = np.sqrt(1 - rng.random((block, size)))
        second.append(np.mean(w**-2, axis=1))
        mean.append(np.mean(1 / w, axis=1))
        banded.append(np.mean(banded_score(w), axis=1))
    second, mean, banded = map(np.concatenate, (second, mean, banded))
    spread = np.subtract(*np.percentile(mean, [75, 25])) * np.sqrt(size)
    return np.median(second), spread, banded.std() * np.sqrt(size)


small_n, large_n = 100, 10_000
med_small, spread_small, _ = batches(small_n)
med_large, spread_large, band_sd = batches(large_n)
growth = med_large - med_small
assert abs(growth - np.log(large_n / small_n)) < 0.4
assert spread_large / spread_small > 1.25
band_sd_law = np.sqrt(2 * np.log(1 / eps))
assert abs(band_sd / band_sd_law - 1) < 0.07

# --- Banded score: second moment in the walk, bias under anisotropy --------
band_second = np.mean(banded_score(u)**2)
band_second_law = 2 * np.log(1 / eps) + 4
assert abs(band_second / band_second_law - 1) < 0.08
band_bias = quad(lambda w: (2 * w / eps - 1) * fluence_p2(w), 0, eps,
                 epsabs=1e-14)[0]
assert abs(band_bias / (aniso * eps**3 / 4) - 1) < 1e-4

# --- Layer score: finite second moment per flight --------------------------
def layer_law(length):
    """Second moment per flight multiplied by the zone depth, in nm."""
    if length < layer:
        return length**2 / layer - length**3 / (6 * layer**2)
    return length * (np.log(length / layer) + 0.5) + layer / 3


layer_second_law = layer_law(flight) / zone
assert abs(layer_second / layer_second_law - 1) < 0.03


def weighted(length):
    return layer_law(length) * np.exp(-length / flight) / flight


exp_law = quad(weighted, 0, layer)[0] + quad(weighted, layer, 40 * flight)[0]
# A wider window keeps the long exponential flights inside it
window = 60.0
count = 4_000_000
start = (rng.random(count) - 0.5) * window
mu = rng.uniform(-1, 1, count)
lengths = rng.exponential(flight, count)
exp_sample = np.mean(layer_score(start, mu, lengths)**2) * window
assert abs(exp_sample / exp_law - 1) < 0.10     # rare large scores
del start, mu, lengths

# --- Sizes of neglected effects --------------------------------------------
def correlation_factor(scores):
    """Standard error per ion over that for independent crossings."""
    return np.sqrt(scores.var() / (true_ratio / 2 * band_second_law))


corr = correlation_factor(per_ion)
_, per_ion_short, _, _ = walk(200_000, flight / 2)
corr_short = correlation_factor(per_ion_short)
band_rel_error = per_ion.std() / np.sqrt(n_ions) / band_ratio
second_aniso = (quad(lambda w: fluence_p2(w) / w, eps, 1)[0]
                + 4 / eps**2 * quad(lambda w: w * fluence_p2(w), 0, eps)[0])
aniso_change = np.sqrt(second_aniso / (band_second_law / 2)) - 1
exp_change = exp_law / layer_law(flight) - 1
curvature = quad(lambda z: 1 - np.exp(-z*z / (2 * profile_sigma**2)),
                 -layer / 2, layer / 2, epsabs=1e-14)[0] / layer
largest = x.max()


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (rough, chosen)")
show("dose", dose, "cm^-2", ".2e")
show("zone depth", zone, "nm")
show("path per ion in zone", path, "nm")
show("flight length", flight, "nm")
show("layer thickness", layer, "nm")
show("band edge eps", eps)
show("band edge, angle from plane", np.degrees(np.arcsin(eps)), "deg", ".2f")
show("simulated ions", n_ions, "", "d")
print("FLUENCE")
show("from track length per volume", dose * true_ratio, "cm^-2", ".4e")
show("raw 1/u estimate", dose * raw_ratio, "cm^-2", ".4e")
show("banded estimate", dose * band_ratio, "cm^-2", ".4e")
show("layer estimate", dose * layer_mean, "cm^-2", ".4e")
show("banded relative standard error", 100 * band_rel_error, "%", ".2f")
print("CROSSINGS")
show("number of crossings", n_cross, "", "d")
show("crossings per ion", n_cross / n_ions)
show("largest gap between sampled and u^2 distribution", ks, "", ".5f")
show("mean score (law: 2)", x.mean())
show("fraction with score above 10 (law: 0.01)", tail_fraction, "", ".5f")
show("second moment from u = 0.1 to 1", decades[0], "", ".3f")
show("second moment from u = 0.01 to 0.1", decades[1], "", ".3f")
show("second moment from u = 0.001 to 0.01", decades[2], "", ".3f")
show("law for each decade, 2 ln 10", decade_law, "", ".3f")
show("smallest u", u.min(), "", ".3e")
show("largest score", largest, "", ".1f")
show("its share of the sum of scores", 100 * largest / x.sum(), "%", ".3f")
show("its share of the sum of squares",
     100 * largest**2 / np.sum(x**2), "%", ".2f")
show("second moment if fluence is 2u (law: 3)", no_grazing_second, "", ".3f")
print("BATCHES OF INDEPENDENT CROSSINGS (2000 of each size)")
show("median second moment, n = 100", med_small, "", ".2f")
show("median second moment, n = 10000", med_large, "", ".2f")
show("growth", growth, "", ".2f")
show("law for growth, ln 100", np.log(large_n / small_n), "", ".2f")
show("sqrt(n) x quartile range of mean, n = 100", spread_small, "", ".2f")
show("sqrt(n) x quartile range of mean, n = 10000", spread_large, "", ".2f")
print("CURES")
show("banded second moment, sampled", band_second, "", ".3f")
show("banded second moment, law", band_second_law, "", ".3f")
show("banded standard deviation, sampled", band_sd, "", ".3f")
show("banded standard deviation, law", band_sd_law, "", ".3f")
show("layer second moment per flight, sampled", layer_second, "", ".4f")
show("layer second moment per flight, law", layer_second_law, "", ".4f")
print("NEGLECTED EFFECTS")
show("error factor from repeated crossings", corr, "", ".3f")
show("same with flight length halved", corr_short, "", ".3f")
show("P2 anisotropy coefficient b", aniso)
show("its relative bias of banded fluence", band_bias, "", ".2e")
show("its change of banded standard error", 100 * aniso_change, "%", ".2f")
show("exponential flights: change of layer second moment",
     100 * exp_change, "%", ".1f")
show("depth profile width", profile_sigma, "nm")
show("profile curvature: relative layer bias", -curvature, "", ".2e")
print("finished without a failed check")
```

Output:

```
INPUTS (rough, chosen)
dose: 1.00e+15 cm^-2
zone depth: 20 nm
path per ion in zone: 30 nm
flight length: 2 nm
layer thickness: 0.2 nm
band edge eps: 0.05
band edge, angle from plane: 2.87 deg
simulated ions: 600000
FLUENCE
from track length per volume: 1.5000e+15 cm^-2
raw 1/u estimate: 1.5003e+15 cm^-2
banded estimate: 1.5016e+15 cm^-2
layer estimate: 1.5014e+15 cm^-2
banded relative standard error: 0.32 %
CROSSINGS
number of crossings: 450596
crossings per ion: 0.751
largest gap between sampled and u^2 distribution: 0.00245
mean score (law: 2): 1.998
fraction with score above 10 (law: 0.01): 0.00993
second moment from u = 0.1 to 1: 4.604
second moment from u = 0.01 to 0.1: 4.614
second moment from u = 0.001 to 0.01: 3.920
law for each decade, 2 ln 10: 4.605
smallest u: 1.901e-03
largest score: 526.1
its share of the sum of scores: 0.058 %
its share of the sum of squares: 4.67 %
second moment if fluence is 2u (law: 3): 3.034
BATCHES OF INDEPENDENT CROSSINGS (2000 of each size)
median second moment, n = 100: 6.33
median second moment, n = 10000: 10.94
growth: 4.61
law for growth, ln 100: 4.61
sqrt(n) x quartile range of mean, n = 100: 2.64
sqrt(n) x quartile range of mean, n = 10000: 4.12
CURES
banded second moment, sampled: 10.020
banded second moment, law: 9.991
banded standard deviation, sampled: 2.465
banded standard deviation, law: 2.448
layer second moment per flight, sampled: 0.2838
layer second moment per flight, law: 0.2836
NEGLECTED EFFECTS
error factor from repeated crossings: 1.359
same with flight length halved: 1.561
P2 anisotropy coefficient b: 0.3
its relative bias of banded fluence: 9.38e-06
its change of banded standard error: -5.39 %
exponential flights: change of layer second moment: 14.9 %
depth profile width: 20 nm
profile curvature: relative layer bias: -4.17e-06
finished without a failed check
```
